# Shallow-water theory and gradient catastrophe of a gated electron fluid

Take a lossless channel whose gate responds only to the density directly beneath it. Linear theory says that a plasma wave running one way in this channel keeps its shape for all time. For a periodic wave this fails at any finite amplitude. The crest of the wave moves faster than the trough, the front between them steepens, and after a definite time its slope is infinite. The solution of the linearized equations shows no such steepening. The theorem below supplies the time, first for an ideal fluid. Friction and the finite distance of the gate are then added, because in a real channel they can delay or suppress the event.

## Setting and assumptions

Electrons of charge $-e$, with $e>0$, and constant mass $m$ move along $x$ in a thin sheet under a metal gate. Their fluid velocity is $v(x,t)$ and their sheet density is $n(x,t)$. The channel potential is $V(x,t)$, and the local gate swing is

$$U=V_G-V_{\rm th}-V,$$

where the gate voltage $V_G$ and the threshold voltage $V_{\rm th}$ are constant. The assumptions are:

1. The density follows the swing at the same point, $n=CU/e$, with a constant gate capacitance $C$ per area. This needs variations in $x$ that are long compared with the gate distance $d$.
2. There is no friction, pressure or viscosity.
3. The channel is unbounded, or the wave is periodic, so that no contact reflects it.
4. The swing is positive everywhere: the channel is nowhere empty.

The electric field is $-V_x$, so the force on an electron is $(-e)(-V_x)=eV_x$. Since $V_x=-U_x$, this equals $-eU_x$. Electrons are pushed from high density to low, as they should be. Newton's law for a fluid element is therefore

$$v_t+v\,v_x=-\frac em\,U_x. \tag{1}$$

Conservation of electrons reads $n_t+(nv)_x=0$. Inserting $n=CU/e$ and dividing by the constant $C/e$ gives

$$U_t+(Uv)_x=0. \tag{2}$$

## Lemma 1: the shallow-water map

**Statement.** Equations (1) and (2) are the shallow-water equations

$$h_t+(hv)_x=0,\qquad v_t+v\,v_x+g\,h_x=0,$$

with depth $h=U$ and gravity $g=e/m$.

**Proof.** Substitution turns one pair into the other term by term. ∎

Here $h$ is measured in volts. If a true length is preferred, choose any constant field $E_0$ and set $h=U/E_0$, $g=eE_0/m$. The product $gh=eU/m$ does not depend on this choice. It is the square of the long-wave speed,

$$s=\sqrt{\frac{eU}{m}}. \tag{3}$$

The electrostatic push of the crowded electrons plays the part that weight plays in water. A denser region carries faster waves, as deeper water does.

## Lemma 2: the Riemann invariants

**Statement.** For smooth solutions with $s>0$,

$$\left[\partial_t+(v\pm s)\,\partial_x\right](v\pm2s)=0. \tag{4}$$

**Proof.** From (3), $U=ms^2/e$, so $U_x=(2m/e)\,s\,s_x$. Equation (1) becomes

$$v_t+v\,v_x+2s\,s_x=0. \tag{5}$$

Equation (2) becomes

$$\frac me\left(2s\,s_t+2s\,v\,s_x+s^2v_x\right)=0.$$

Division by $2ms/e$, allowed because $s>0$, gives

$$s_t+v\,s_x+\tfrac12 s\,v_x=0. \tag{6}$$

Multiply (6) by $\pm2$ and add it to (5):

$$(v\pm2s)_t+v\,(v\pm2s)_x+2s\,s_x\pm s\,v_x=0.$$

The last two terms are $\pm s\,(v_x\pm2s_x)=\pm s\,(v\pm2s)_x$, because $(\pm1)(\pm2)=2$ when the signs are taken together. This is (4). ∎

Thus $v+2s$ is carried unchanged at speed $v+s$, and $v-2s$ at speed $v-s$. A disturbance of general form contains both.

## Lemma 3: simple waves

Let the background be a uniform state with drift velocity $V_0$ and wave speed $s_0>0$. Let $\sigma=+1$ denote a wave running to the right relative to the fluid, and $\sigma=-1$ one running to the left.

**Statement.** If initially

$$s=s_0+\frac{\sigma}{2}(v-V_0), \tag{7}$$

then (7) holds as long as the solution is smooth, and

$$v_t+c\,v_x=0,\qquad c=V_0+\sigma s_0+\tfrac32(v-V_0). \tag{8}$$

**Proof.** Relation (7) says that $v-2\sigma s=V_0-2\sigma s_0$, since $\sigma^2=1$. This combination is one of the two invariants, and at the start it has the same value everywhere. By (4) it keeps its value along curves with $dx/dt=v-\sigma s$. Every later point lies on such a curve that can be followed back to $t=0$, so the value remains uniform and (7) persists.

Differentiating (7) gives $s_x=\sigma v_x/2$. Then $2s\,s_x=\sigma s\,v_x$, and (5) becomes $v_t+(v+\sigma s)v_x=0$. The speed is

$$v+\sigma s=v+\sigma s_0+\tfrac12(v-V_0)=V_0+\sigma s_0+\tfrac32(v-V_0).\;∎$$

The factor $3/2$ has two sources. One unit is advection: a faster fluid carries the wave with it. The other half comes from the change of wave speed with density. Since $n\propto s^2$, the density belonging to a simple wave is

$$\frac n{n_0}=\left[1+\frac{\sigma(v-V_0)}{2s_0}\right]^2. \tag{9}$$

Assumption 4 requires the bracket to be positive, that is $\sigma(v-V_0)>-2s_0$.

## Theorem: the catastrophe time

**Statement.** Let $v_0(x)$ be a smooth, bounded initial velocity with bounded slope, and let the initial density obey (9) with $s$ bounded away from zero. Suppose that $-v_0'$ attains a largest value

$$G=\max_x\left(-\frac{dv_0}{dx}\right)>0.$$

Then the wave is smooth for $0\le t<t_*$, and its slope first becomes infinite at

$$t_*=\frac{2}{3G}. \tag{10}$$

If instead $v_0'\ge0$ everywhere, the wave stays smooth for all $t\ge0$.

**Proof.** By (8), $v$ is constant along each curve $dx/dt=c$. Since $c$ depends on $v$ alone, it is constant there too, and the curve is a straight ray. The ray that starts at $\xi$ is

$$X(\xi,t)=\xi+c(\xi)\,t,\qquad c(\xi)=V_0+\sigma s_0+\tfrac32\left[v_0(\xi)-V_0\right].$$

Neighbouring rays have the relative spacing

$$X_\xi=1+\tfrac32v_0'(\xi)\,t\;\ge\;1-\tfrac32Gt.$$

For $t<t_*$ the right-hand side is positive. The map from $\xi$ to $x$ is then one-to-one and covers the whole line, so $v(X,t)=v_0(\xi)$ defines a smooth function that satisfies (8).

With $s$ given by (7), this function also satisfies the original pair. Equation (5) is (8) read backwards. For (6), insert $s_t=\sigma v_t/2$ and $s_x=\sigma v_x/2$:

$$s_t+v\,s_x+\tfrac12s\,v_x=\frac\sigma2\left(v_t+v\,v_x+\sigma s\,v_x\right)=0.$$

Differentiating $v(X(\xi,t),t)=v_0(\xi)$ with respect to $\xi$ gives $v_xX_\xi=v_0'$, hence

$$v_x=\frac{v_0'(\xi)}{1+\frac32v_0'(\xi)\,t}. \tag{11}$$

On the ray with $v_0'=-G$, the denominator falls to zero at $t=2/(3G)$, and $v_x\to-\infty$. On all other rays it vanishes no earlier. If $v_0'\ge0$ everywhere, the denominator never falls below one. ∎

**Remark 1: what does not enter.** Neither the drift nor the background wave speed appears in (10). A uniform drift merely moves the pattern. The speed $s_0$ carries all rays along equally, and catastrophe depends on their difference. The gate swing still matters, because it sets the density ripple that (9) demands.

**Remark 2: the density condition.** The velocity slope alone does not fix the time. If the same velocity ripple is placed on a uniform density, both invariants vary, and the ripple splits into two opposite waves. For a small sine ripple with $V_0=0$, linear theory gives the standing wave $v=v_a\sin kx\,\cos(s_0kt)$, whose slope oscillates.

**Remark 3: the shape at breaking.** Take $V_0=0$, $\sigma=1$ and $v_0=v_a\sin kx$ with $v_a>0$. The steepest descent is at $kx=\pi$, where $v=0$ and $G=kv_a$, so

$$t_*=\frac{2}{3kv_a}. \tag{12}$$

This point moves at $s_0$. Let $\eta=\xi-\pi/k$, and let $y$ be the distance from the breaking point. Then $v=-v_a\sin k\eta$, and at $t=t_*$, where $\frac32v_at_*=1/k$,

$$y=\eta-\frac{\sin k\eta}{k}\approx\frac{k^2\eta^3}{6},\qquad v\approx-v_a\,(6ky)^{1/3}.$$

The velocity is finite and continuous, and its slope alone diverges. Beyond $t_*$ rays cross, and the ray construction would assign several velocities to one place. The smooth theory ends there, and a continuation needs further physics.

## Worked example

The parameters are rough values for an AlGaN/GaN transistor channel at 10 K: mass $0.2\,m_e$, barrier $d=20$ nm with relative permittivity 9, and swing 1 V. The wave is a right-moving sine without drift, of wavelength 2000 nm and amplitude $v_a=1.2\times10^7$ cm/s.

The capacitance is $C=9\varepsilon_0/d=0.398\ \mu\text{F/cm}^2$, which gives

$$n_0=\frac{CU}{e}=2.49\times10^{12}\ \text{cm}^{-2},\qquad s_0=\sqrt{\frac{e\,(1\,\text{V})}{0.2\,m_e}}=9.38\times10^7\ \text{cm/s}.$$

Here $d$ is the barrier thickness alone. In a real channel the electrons lie on average about 4 nm below the barrier, which lowers $n_0$ by roughly 15% at the same swing. If this depth is treated as constant, $s_0$ and $t_*$ do not change; its dependence on density shifts them by only a few percent. The finite-distance results of Remark 4 are more sensitive: with $d=24$ nm, the largest growth without friction falls from 23 to 17.

The amplitude is 0.128 of $s_0$, so the channel is far from empty anywhere. In units suited to the wave, $v_a=120$ nm/ps, and

$$G=\frac{2\pi}{2000\,\text{nm}}\times120\,\frac{\text{nm}}{\text{ps}}=0.377\ \text{ps}^{-1},\qquad t_*=\frac{2}{3\times0.377}\,\text{ps}=1.77\ \text{ps}.$$

By then the steep point has travelled $s_0t_*=1658$ nm, or 0.83 of a wavelength. The wave breaks before it has completed one period.

A direct numerical solution of (1) and (2), which makes no use of rays, gives 1.7684 ps when its reciprocal slope is extrapolated to zero. Formula (12) gives the same figure. At $0.8\,t_*$ the slope has grown by a factor 5.000, in agreement with $1/(1-0.8)$ from (11).

With the same velocity but uniform density, the steepest descent at that moment is 0.575 of its initial value. The standing wave of Remark 2 predicts $|\cos(0.8\,s_0kt_*)|=|\cos4.17|\approx0.52$. The density condition thus decides whether the front is five times steeper or about half as steep.

## Proposition: weak friction

Let friction add $-v/\tau$ to the right-hand side of (1), and let $V_0=0$.

**Statement.** For a periodic wave that initially obeys (7) and has zero mean velocity, with $v_a\ll s_0$ and $s_0k\tau\gg1$, to leading order,

$$t_b=-2\tau\ln\left(1-\frac{t_*}{2\tau}\right)\quad\text{if }t_*<2\tau, \tag{13}$$

and the wave does not break if $t_*\ge2\tau$.

**Derivation.** Take $\sigma=1$ and define $R=v+2(s-s_0)$ and $L=v-2(s-s_0)$, so that $v=(R+L)/2$. The steps of Lemma 2 now leave $-v/\tau$ on the right of both equations (4). Initially $L=0$. Friction creates some $L$, but the source travels with $R$ at about $+s_0$, while $L$ itself travels at about $-s_0$. For the part of $L$ that moves with the source, $L_t\approx-s_0L_x$, and its equation becomes $-2s_0L_x\approx-R/(2\tau)$. Its size is therefore about $R/(4s_0k\tau)$, which is small. The condition $L=0$ at the start adds a free left-running wave of the same small size. Dropping $L$ leaves $v=R/2$ and

$$v_t+\left(s_0+\tfrac32v\right)v_x=-\frac{v}{2\tau}.$$

The damping rate is half of $1/\tau$ because friction acts on the motion and not on the stored electrostatic energy. Along a ray $v=v_0e^{-t/2\tau}$. Integrating the ray speed over time and differentiating with respect to $\xi$ gives

$$X_\xi=1+3\tau v_0'\left(1-e^{-t/2\tau}\right).$$

On the steepest ray $v_0'=-G=-2/(3t_*)$. The spacing vanishes when $1-e^{-t/2\tau}=t_*/(2\tau)$, which is (13). The left side stays below one, hence the condition on $t_*$. ∎

For $\tau\to\infty$ the logarithm gives $t_b\to t_*$. In terms of the slope, breaking requires $G\tau>1/3$, under the stated conditions and with a local gate response.

At 10 K a mobility of 20000 cm²/Vs gives $\tau=2.27$ ps. Then $s_0k\tau=6.7$ and $t_*/2\tau=0.389$, so (13) predicts 2.24 ps. A numerical solution of the fluid equations with friction gives 2.26 ps when its reciprocal slope is extrapolated along a straight line. With friction the reciprocal slope is slightly curved in time, and by (11) with damping included the straight line overshoots by about 0.02 ps, so the two values agree. Friction therefore delays the catastrophe by about a quarter. This estimate keeps $\tau$ at its low-field value for 10 K. If the energy lost by the wave stays in the electron gas, it heats the electrons to roughly 100 K by $t_*$. The 10 K is then the temperature of the lattice only, and $\tau$ may change as the wave travels.

At 300 K, with 1800 cm²/Vs, $\tau=0.205$ ps. Now $s_0k\tau\approx0.6$, and (13) no longer applies. The full fluid equations, with all other settings held fixed, show the steepest slope reduced to 1.6% of its initial value at $t_*$. This wave dies before it can steepen.

## Remark 4: a gate at finite distance

Assumption 1 is least safe near breaking, because a steep front contains short waves. Put the sheet at $z=0$ and the gate at $z=d$, with permittivity $\varepsilon$ on both sides of the sheet. For a charge ripple of amplitude $q_k$ and wave number $k$, the potential amplitude is $Ae^{kz}$ below the sheet and $A\sinh[k(d-z)]/\sinh kd$ between sheet and gate. Both solve Laplace's equation, they agree at $z=0$, and the second vanishes on the gate. The jump of the normal field gives

$$\varepsilon kA\,(1+\coth kd)=q_k.$$

The local law would give $A=q_kd/\varepsilon$. The true response is smaller by the factor

$$F(kd)=\frac{1}{kd\,(1+\coth kd)}. \tag{14}$$

For $kd\to0$ this tends to 1, and for large $kd$ it falls as $1/(2kd)$. The square of the linear wave speed is multiplied by $F$, so short waves lag behind long ones, which works against the steepening.

In the example $kd=0.063$ and $F=0.940$, which lowers the speed of the fundamental wave by about 3%. The effect on the front is much larger. The table lists growth factors of the steepest slope. Its first row follows from the theorem, and the other two come from numerical solutions with (14):

| Case | At $t_*$ | Largest up to 5.31 ps |
|---|---|---|
| Local gate, no friction | infinite | not defined |
| Finite distance, no friction | 5.1 | 23 |
| Finite distance, friction at 10 K | 2.2 | 2.8 |

Solutions on 384 and 768 points agree within 1% throughout this interval, which is three times $t_*$. Without friction the front still becomes very steep. These runs do not settle whether its slope diverges later, and (14) by itself does not guarantee a limit, since the response to short waves is weak. In the run without friction the crest velocity also grows to more than three times $v_a$. Electrons that fast would emit optical phonons, so the value 23 describes the model equations and not a real channel. With friction as well, the catastrophe is replaced over this interval by a steepening of about threefold.

## Remark 5: pressure, phonons, mass and fields

The electrons form a degenerate gas with Fermi velocity $2.29\times10^7$ cm/s and Fermi energy 30 meV. Near equilibrium, the estimate $\hbar E_F/(k_BT)^2$ puts the time between electron-electron collisions at some tens of picoseconds, much longer than $t_*$. The wave itself distorts the velocity distribution by more than $k_BT$, which makes collisions more frequent, so the estimate does not decide whether they keep the pressure isotropic. Consider first the limit without collisions. Compression along $x$ then widens the spread of $v_x$ in proportion to $n$, so the pressure along $x$ grows as $n^3$. Its initial value is $n_0mv_F^2/4$, because the mean of $v_x^2$ over a filled Fermi disk is $v_F^2/4$. The resulting term $\frac34v_F^2$ adds 4.5% to $s_0^2$. In the opposite limit of frequent collisions the pressure stays isotropic and grows as $n^2$, and the term is $\frac12v_F^2$, or 3.0%. For a local gate response the pressure is a small correction in both limits. Including the collisionless form, with the same initial velocity and density, moves the undamped breaking time from 1.77 to 1.72 ps. With the finite gate distance the pressure matters more. The collisionless form raises the largest growth with friction from 2.8 to 3.2, and it changes the largest growth without friction much more strongly.

At the initial crest the fastest electrons have about 82 meV in the collisionless limit, below the rough optical-phonon energy of 92 meV. In the cold electron gas the low-energy final states are also occupied, so phonon emission would begin only at an amplitude about a quarter larger in this limit, and about a third larger if frequent collisions keep the distribution isotropic. It is a strong loss channel that a constant $\tau$ does not describe. For a gap of roughly 3.4 eV, the mass at 82 meV is about 3% above its band-edge value. The largest initial lateral field is 0.004 MV/cm, and the largest vertical field $U/d$ belonging to the channel electrons is 0.57 MV/cm, against a rough breakdown field of 3 MV/cm. The fixed polarization charge of an AlGaN/GaN structure adds a constant vertical field, which is not counted here or in the numerical output. These energies and fields describe the initial wave, not the steepened front.

## The real channel

The chosen density is low for an AlGaN/GaN transistor, where roughly $10^{13}$ cm⁻² is common at zero gate bias; it corresponds to a channel biased towards threshold. The cryogenic mobility is that of good material, and the room-temperature mobility is ordinary. The wavelength is long: many radio-frequency gates are shorter than the 1658 nm that this wave must travel, so reflections at the contacts would intervene before $t_*$. Of the ideal assumptions, absence of friction fails most severely at room temperature, where it removes the catastrophe of this wave altogether. At 10 K friction with a constant $\tau$ moves the time from 1.77 to about 2.24 ps if the gate response is local, and the finite gate distance then limits the steepening as shown in the table. The time $t_*$ is thus the scale on which linear theory fails in a clean channel, and not a prediction that an infinite slope will be seen. The complete numerical output follows the text.

## Computed results

```
Effective mass: 0.20 m_e
Gate barrier: 20 nm, relative permittivity 9.0
Gate swing: 1.00 V
Wavelength: 2000 nm
Velocity amplitude: 1.20e+07 cm/s
Gate capacitance: 0.398 uF/cm2
Sheet density: 2.487e+12 cm^-2
Plasma-wave speed s0: 9.378e+07 cm/s
Velocity amplitude / s0: 0.1280
Wave frequency s0/wavelength: 0.469 THz
Largest initial -dv/dx: 0.3770 1/ps
Catastrophe time t_star, formula: 1.7684 ps
Catastrophe time, full fluid run: 1.7684 ps
Distance travelled s0*t_star: 1658 nm
Test waves, largest field error / s0: 8.7e-08
Slope growth at 0.8 t_star, simple wave: 5.000
Slope growth at 0.8 t_star, uniform density: 0.575
Mobility at 10 K: 20000 cm2/Vs
Friction time at 10 K: 2.274 ps
s0*k*tau at 10 K: 6.70
t_star/(2 tau) at 10 K: 0.389
Breaking time with friction, formula: 2.239 ps
Breaking time with friction, run: 2.259 ps
Weak-friction test, run/formula: 1.0091
Mobility at 300 K: 1800 cm2/Vs
Friction time at 300 K: 0.205 ps
Slope at t_star / initial slope, 300 K: 0.0161
k*d for the gate: 0.0628
Gate response at k / local value: 0.9397
Finite gate distance, no friction: growth at t_star 5.127
  shift from 384 to 768 points: 0.0010 %
  meshes agree within 1 % until 5.31 ps
  largest slope growth up to then: 23.33
Finite gate distance, 10 K friction: growth at t_star 2.216
  shift from 384 to 768 points: 0.0002 %
  meshes agree within 1 % until 5.31 ps
  largest slope growth up to then: 2.84
Length of those runs at most: 5.31 ps
Fermi velocity: 2.288e+07 cm/s
Fermi energy: 29.8 meV
Electron-electron time (order only): 26 ps
Breaking time with Fermi pressure, run: 1.7224 ps
Fastest electron at initial crest: 81.7 meV
Optical phonon energy (rough input): 92 meV
Band gap (rough input): 3.4 eV
Mass increase at that energy: 3.1 %
Largest initial lateral field: 0.00403 MV/cm
Largest initial vertical field: 0.566 MV/cm
Breakdown field (rough input): 3 MV/cm
```
